# Thermal decay of gate-charge oscillations from a Poisson-resummed charging energy

## Result

A small conducting island holds an integer number $N$ of excess electrons, at an energy cost $C(N-N_0)^2$. Here $C$ is an energy and $N_0$ is a continuous offset set by a gate. With

$$t=\frac{kT}{C},\qquad x=\pi^2t,\qquad q=e^{-x},$$

the partition function is

$$Z(N_0)=\sum_{N=-\infty}^{\infty}e^{-(N-N_0)^2/t}
=\sqrt{\pi t}\Big[1+2\sum_{m\ge1}q^{m^2}\cos(2\pi mN_0)\Big].\tag{1}$$

Relative to the mean of $Z$, the leading oscillation has amplitude $2e^{-\pi^2kT/C}$. In observables the same exponential governs the regime $\pi^2kT\gg C$, but powers of $T$ multiply it. The fundamental of $\langle N\rangle$, for example, has magnitude $\pi t/\sinh x\approx2\pi t\,e^{-x}$.

## 1. Simple case: continuous charge

Let the sum of the junction capacitances be $C_J$, with the outer leads grounded. The gate has capacitance $C_g$ and voltage $V_g$, and $C_\Sigma=C_J+C_g$. The island charge $-eN$ fixes its potential $\phi$:

$$-eN=C_J\phi+C_g(\phi-V_g)\quad\Rightarrow\quad \phi=\frac{C_gV_g-eN}{C_\Sigma}.$$

At fixed gate voltage the relevant energy is the stored energy minus the work done by the gate source:

$$\tfrac12C_J\phi^2+\tfrac12C_g(V_g-\phi)^2-V_gC_g(V_g-\phi)
=\tfrac12C_\Sigma\phi^2-\tfrac12C_gV_g^2 .$$

The terms linear in $\phi$ have cancelled. The last term does not depend on $N$ and drops out of all number statistics. Inserting $\phi$ gives

$$E_N=C(N-N_0)^2,\qquad C=\frac{e^2}{2C_\Sigma},\qquad N_0=\frac{C_gV_g}{e}.$$

The island exchanges electrons with a reservoir. I assume that the rest of its free energy is linear in $N$ over the thermally populated range, so that completing the square merely shifts $N_0$. Tunnelling establishes equilibrium but is otherwise neglected until section 6.

If $N$ were continuous, the sum would become $\int dN\,e^{-(N-N_0)^2/t}=\sqrt{\pi t}$. This is independent of $N_0$, with $\langle N\rangle=N_0$ and variance $t/2$. The gate would then move the mean charge smoothly, without oscillations. Any periodic dependence on $N_0$ is therefore a consequence of integer charge.

## 2. Integer charge: the Poisson step

Replacing $N_0$ by $N_0+1$ and relabelling $N$ leaves $Z$ unchanged, so $Z$ has period 1. The sum and its derivatives converge uniformly on a period, which makes $Z$ smooth and equal to its Fourier series $\sum_mc_me^{2\pi imN_0}$, where

$$c_m=\int_0^1dN_0\,e^{-2\pi imN_0}\sum_Ne^{-(N-N_0)^2/t}.$$

In each term put $y=N_0-N$. Since $mN$ is an integer, $e^{-2\pi imN_0}=e^{-2\pi imy}$. The intervals $[-N,1-N]$ cover the real line once, so the sum of integrals is a single integral:

$$c_m=\int_{-\infty}^{\infty}dy\,e^{-y^2/t-2\pi imy}.$$

Completing the square gives

$$-\frac{y^2}{t}-2\pi imy=-\frac{(y+i\pi mt)^2}{t}-\pi^2m^2t .$$

The Gaussian has no singularities and vanishes at both ends of the strip between the shifted line and the real axis. The contour can be moved back to the real axis, and

$$c_m=\sqrt{\pi t}\,e^{-\pi^2m^2t}=\sqrt{\pi t}\,q^{m^2}.$$

Pairing $m$ with $-m$ yields (1). The $m=0$ term is the continuous-charge answer, and the others carry the discreteness.

How much is lost by stopping at $m=1$? For integers $m\ge2$,

$$(m^2-4)-5(m-2)=(m-2)(m-3)\ge0 .$$

Hence $q^{m^2}\le q^4q^{5(m-2)}$, and the geometric series bounds the remainder in the square bracket of (1):

$$\Big|2\sum_{m\ge2}q^{m^2}\cos(2\pi mN_0)\Big|\le\frac{2q^4}{1-q^5}.$$

## 3. From $Z$ to the free energy

Observables follow from $F=-kT\ln Z$, and the logarithm mixes harmonics. A product form of $Z$ separates them again. Define

$$P(w)=\prod_{n\ge1}(1+q^{2n-1}w)(1+q^{2n-1}/w),$$

which converges for $0<q<1$ and $w\ne0$. Replacing $w$ by $q^2w$ removes the factor $1+qw$ from the first set and adds $1+1/(qw)$ to the second. Therefore

$$P(q^2w)=P(w)\,\frac{1+1/(qw)}{1+qw}=\frac{P(w)}{qw}.$$

Write $P=\sum_ma_mw^m$. Comparing coefficients of $w^m$ gives $q^{2m}a_m=a_{m+1}/q$, or $a_{m+1}=q^{2m+1}a_m$. Since $m^2+(2m+1)=(m+1)^2$, the solution is $a_m=a_0q^{m^2}$. At $w=e^{2\pi iN_0}$ these are the Fourier coefficients of $Z$ up to a common factor. That factor does not depend on $N_0$, so its value is not needed for the oscillations.

With $\theta=2\pi N_0$, the two factors at each $n$ are complex conjugates. Expanding their logarithms,

$$\ln P=2\sum_{n\ge1}\sum_{k\ge1}\frac{(-1)^{k+1}}{k}q^{(2n-1)k}\cos k\theta .$$

The sum over $n$ is geometric:

$$\sum_{n\ge1}q^{(2n-1)k}=\frac{q^k}{1-q^{2k}}=\frac1{2\sinh kx}.$$

Hence

$$F=\overline F+kT\sum_{k\ge1}\frac{(-1)^k}{k\sinh kx}\cos(2\pi kN_0),\tag{2}$$

where $\overline F$ is the average over one gate period. The fundamental is $-kT/\sinh x$, which tends to $-2kT\,e^{-x}$ for $x\gg1$.

## 4. Mean number and fluctuations

Since $\partial E_N/\partial N_0=-2C(N-N_0)$, the thermal average gives $F'=-2C(\langle N\rangle-N_0)$. Differentiating (2) then yields

$$\langle N\rangle-N_0=-\frac{F'}{2C}
=\pi t\sum_{k\ge1}\frac{(-1)^k}{\sinh kx}\sin(2\pi kN_0).\tag{3}$$

The factor $1/k$ in (2) was cancelled by the $k$ from the derivative. For the variance, differentiate the normalized weights:

$$\frac{d\langle N\rangle}{dN_0}=\frac2t\big[\langle N(N-N_0)\rangle-\langle N\rangle\langle N-N_0\rangle\big]=\frac2t\,\mathrm{Var}\,N .$$

Consequently

$$\mathrm{Var}\,N=\frac t2+\pi^2t^2\sum_{k\ge1}\frac{(-1)^kk}{\sinh kx}\cos(2\pi kN_0).\tag{4}$$

**High-temperature limit.** Using $1/\sinh x=2q/(1-q^2)$, the fundamentals of $F$, $\langle N\rangle$ and $\mathrm{Var}\,N$ approach $-2kTq$, $-2\pi tq$ and $-2\pi^2t^2q$. The shared exponential does not imply a shared temperature dependence. The harmonic content differs too: in $Z$ the second harmonic is $q^3$ times the first, whereas in $\langle N\rangle$ the ratio of magnitudes is

$$\frac{\sinh x}{\sinh2x}=\frac1{2\cosh x}\approx q .$$

The logarithm generates this larger second harmonic by squaring the first.

**Low-temperature limit.** For fixed $k$, $\sinh kx\to k\pi^2t$, and each coefficient in (3) tends to $(-1)^k/(\pi k)$. These are the Fourier coefficients of $-N_0$ on $|N_0|<1/2$. Thus $\langle N\rangle\to0$ there, and periodic repetition gives the Coulomb staircase. At low temperature many harmonics matter, and the single-exponential description fails. As a test, direct summation at $t=0.01$ and $N_0=0.3$ gives $|\langle N\rangle|<10^{-12}$.

## 5. A titanium island

Take a normal-state titanium island with two junctions of 49 aF each and a gate of 2 aF, so that $C_\Sigma=2\times49+2=100$ aF. This gives

$$C=\frac{e^2}{2C_\Sigma}=0.801\ \text{meV},\qquad C/k=9.30\ \text{K},$$

and a gate period $e/C_g=80.1$ mV. The exponential in $Z$ is $e^{-T/T_d}$ with $T_d=C/(\pi^2k)=0.942$ K. Thermal smearing sets in well below $C/k$ because of the factor $\pi^2$.

With the capacitances held fixed, direct sums over $N$ give:

| $T$ (K) | $x$ | $2q$ | $\langle N\rangle$ fundamental | $2\pi tq$ |
|---|---|---|---|---|
| 1 | 1.062 | 0.692 | 0.2655 | 0.2338 |
| 2 | 2.123 | 0.239 | 0.1641 | 0.1617 |
| 4 | 4.247 | 0.0286 | 0.0387 | 0.0387 |

The leading form divided by the full fundamental is $2q\sinh x=1-q^2$. It is therefore 12% low at 1 K and 1.4% low at 2 K, relative to the direct value.

**One gate setting.** At 2 K and $N_0=0.2$, $\cos(2\pi N_0)=0.3090$. Keeping $m=0,1$ in (1),

$$Z\approx0.82212\,(1+0.23926\times0.3090)=0.88291,$$

against 0.88263 from the direct sum, a relative error of 0.03%. The mean number is less forgiving. The first harmonic of (3) gives $\langle N\rangle-N_0=-0.1560$, while the direct value is $-0.1436$. Adding the second harmonic gives $-0.1447$, which reduces the error from 9% to 0.8%. An accurate truncation of $Z$ does not justify keeping one harmonic of its logarithmic derivative.

**Fluctuations.** At 2 K the gate-averaged variance is $t/2=0.1076$, but the variance is 0.0188 at $N_0=0$ and 0.2502 at $N_0=1/2$. Both extremes can be understood from a few charge states. At $N_0=0$ the states $N=\pm1$ each have weight $r=e^{-1/t}=0.0096$ relative to $N=0$, so the variance is $2r/(1+2r)=0.0188$. At $N_0=1/2$ the degenerate states 0 and 1 alone give $1/4$. The next pair, $-1$ and 2, has relative weight $s=e^{-2/t}\approx9\times10^{-5}$ and raises this by about $2s$, which accounts for the excess over $1/4$.

**Inferring $C$ from amplitudes.** Let $A(T)$ be the magnitude of the fundamental of $\langle N\rangle$. A plain exponential fitted to the values at 2 and 4 K has

$$\ln\frac{0.16406}{0.03870}=1.444,$$

whereas $x$ changes by 2.123. The inferred $C=\pi^2k\,(2\ \text{K})/1.444$ is 1.178 meV, 47% too high. Dividing each amplitude by $T$ first adds $\ln2$ to the logarithm and gives 0.796 meV, 0.7% too low. The remaining error comes from replacing $\sinh x$ by an exponential. For temperatures $T$ and $2T$ it can be removed altogether within this model:

$$\frac{A(T)}{A(2T)}=\frac{\sinh2x}{2\sinh x}=\cosh x
\quad\Rightarrow\quad C=\frac{\pi^2kT}{\operatorname{arccosh}[A(T)/A(2T)]}.$$

Here the ratio is 4.239 and its inverse hyperbolic cosine is 2.123, which returns $C=0.801$ meV. An unknown, temperature-independent detector gain cancels in the ratio. The tunnelling reduction of section 6 does not cancel, because it grows with temperature. For this island it would make the inferred $C$ about 0.5% too low, comparable to the error just removed.

## 6. Generalizing the island

**Finite electron number.** The sum in (1) extends to $N=-\infty$, but a real island cannot hold fewer than zero electrons. Count $N$ and $N_0$ from the empty island for this estimate. The first missing state is $N=-1$, so the missing weight is roughly $e^{-(N_0+1)^2/t}$, and it must be small compared with $q=e^{-\pi^2t}$. Comparing exponents, $(N_0+1)^2/t>\pi^2t$ means $N_0+1>\pi t$, and $N_0\gg\pi t$ leaves an ample margin. In a test with $N_0=3.25$, the missing fraction is below $q$ at $t=0.5$ but above it at $t=3$. The titanium island has roughly $4\times10^7$ outer electrons, while $\pi t=1.35$ at 4 K, so the bound is irrelevant here.

**Discrete levels.** Suppose each spin has equally spaced levels separated by $\Delta\ll kT$, far from any band edge. Adding $a$ electrons of one spin to a symmetric filling costs $\sum_{j=1}^a(j-\frac12)\Delta=\Delta a^2/2$. Shifting the filling by whole levels leaves the spectrum of particle-hole excitations unchanged, so they contribute the same factor for every $a$. For two spins with $a+b=n$,

$$\frac\Delta2(a^2+b^2)=\frac{\Delta n^2}{4}+\Delta\Big(b-\frac n2\Big)^2 .$$

The sum over $b$ is (1) again, with $t\to kT/\Delta$ and $N_0\to n/2$. Its dependence on the parity of $n$ is of order $e^{-\pi^2kT/\Delta}$ and is negligible. What remains is the term $\Delta n^2/4$. Completing the square adds $\Delta/4$ to $C$ and rescales the gate-dependent part of $N_0$ by $C/(C+\Delta/4)$, which lengthens the gate period by the fraction $\Delta/4C$.

To size it, equate the electronic heat capacity per unit volume, $\gamma T/V_m$, to $\pi^2k^2DT/3$, where $D$ is the density of states for both spins. Rough titanium values are $\gamma=3$ mJ/(mol K$^2$) and molar volume $V_m=11$ cm$^3$/mol. An island of $200\times50\times20$ nm then has a mean spacing, both spins counted, of about $7\times10^{-5}$ meV. The pair spacing $\Delta$ is twice this, still far below $kT=0.345$ meV at 4 K. The shift of $C$ raises $q$ at 4 K by about 0.02%.

**Tunnelling.** Let $V$ transfer electrons through the junctions, with $\beta=1/kT$ and $\hbar=1$. The second-order term of $\mathrm{Tr}\,e^{-\beta(H_0+V)}$ contains two insertions of $V$ at ordered imaginary times. By cyclicity the trace $f(\tau)$ depends on their separation alone, and $f(\tau)=f(\beta-\tau)$. Hence

$$\delta Z=\int_0^\beta d\tau\,(\beta-\tau)f(\tau)=\frac\beta2\int_0^\beta d\tau\,\mathrm{Tr}\big[e^{-(\beta-\tau)H_0}Ve^{-\tau H_0}V\big].$$

An electron that leaves a filled state and enters an empty one higher by $\omega$ has the phase space

$$\int d\epsilon\,f_\epsilon(1-f_{\epsilon+\omega})
=\int d\epsilon\,\frac{f_\epsilon-f_{\epsilon+\omega}}{1-e^{-\beta\omega}}=\frac{\omega}{1-e^{-\beta\omega}},$$

where $f_\epsilon$ is the Fermi function. Requiring the golden-rule current to equal conductance times voltage fixes the prefactor as $g/4\pi^2$, with $g=(h/e^2)(1/R_1+1/R_2)$ for junction resistances $R_1,R_2$. With $u=\tau/\beta$ and $y=-\beta\omega$, the electronic factor is

$$K=\frac{g}{4\pi^2\beta^2}\int_{-\infty}^{\infty}\frac{y\,e^{uy}}{e^y-1}dy
=\frac{g}{4\pi^2\beta^2}\sum_{n=-\infty}^{\infty}\frac1{(n+u)^2}
=\frac{g}{4\beta^2\sin^2\pi u}.$$

The series follows from expanding the denominator separately for $y>0$ and $y<0$.

The charging factor for a visit to $N\pm1$ contains, with $d=N-N_0$,

$$(1-u)d^2+u(d\pm1)^2=(d\pm u)^2+u(1-u).$$

The Poisson step therefore applies with a shifted offset. Averaging the two directions multiplies harmonic $m$ by $\cos(2\pi mu)$:

$$\frac{\delta c_m}{c_m}=\frac g4\int_0^1du\,\frac{\cos(2\pi mu)}{\sin^2\pi u}\,e^{-u(1-u)/t}.$$

The endpoint divergence reflects the unlimited bandwidth assumed for the electrons. It is common to all $m$ and cancels in the ratio $c_1/c_0$. Since $1-\cos2\pi u=2\sin^2\pi u$, the relative fundamental of $Z$ changes by the fraction

$$-\frac g2\int_0^1du\,e^{-u(1-u)/t}$$

to first order in $g$. For $t\gg1$ this tends to $-g/2$. Charge fluctuations through the junctions thus weaken the oscillation. With 500 kΩ per junction, $g=0.103$ and the reduction at 4 K is 3.6%.

**Offset-charge noise.** If slow background charges give $N_0$ a Gaussian spread $\sigma$, averaging the fundamental multiplies it by $e^{-2\pi^2\sigma^2}$. A spread of 0.01, in units of the electron charge, lowers it by 0.2%.

## 7. Beside a real device

The capacitances and junction resistances used here are round choices for a small metallic single-electron transistor, not data for one device. Titanium becomes superconducting at roughly 0.4 K, so the normal-state density of states is appropriate at 1 to 4 K. Below the transition, pairing can make the energy depend on the parity of $N$, and the assumption of section 1 fails. Of the neglected effects sized above, tunnelling is the largest at 4 K. Temperature error can matter as much: at fixed $C$, $d\ln A/d\ln T=1-x\coth x\approx-3.2$ at 4 K, so electrons 1% warmer than assumed reduce the amplitude by about 3%. Stray capacitance from the island to its surroundings has been left out of $C_\Sigma$. Because $A$ depends only on $T/C$, and $C\propto1/C_\Sigma$, each additional 1 aF would lower the amplitude at 4 K by about 3% as well. This omission is not small. An isolated $200\times50\times20$ nm island has a self-capacitance of roughly 6 aF in vacuum, and more on a dielectric substrate (about 12 aF on SiO$_2$ and 30 aF on Si). In a real device it can outweigh every correction listed above, so $C_\Sigma$ has to be measured rather than summed from junction and gate values. At 300 K the model gives $q\sim10^{-138}$, so this island would show no usable gate oscillation of its equilibrium charge. The conductance is a separate, transport quantity and is not given by these formulas.

The numerical output also lists the fundamental of $F$ and the magnitudes of the second-to-first harmonic ratios of $Z$ and $\langle N\rangle$.

## Numbers as computed

```
junction capacitance, each: 49 aF
gate capacitance: 2 aF
total capacitance: 100 aF
charging coefficient C: 0.8011 meV
C/k: 9.296 K
C/(pi^2 k), decay temperature: 0.9419 K
gate period e/C_gate: 80.11 mV
temperatures (K): 1, 2, 4
rows below: values at these three temperatures
t = kT/C: 0.1076, 0.2151, 0.4303
x = pi^2 kT/C: 1.0617, 2.1234, 4.2467
q = exp(-x): 0.34588, 0.11963, 0.01431
Z fundamental / mean, direct: 0.69175, 0.23926, 0.02862
F fundamental, direct (meV): 0.06771, 0.04183, 0.00987
<N> fundamental, direct: 0.26554, 0.16406, 0.03870
<N> leading form 2 pi t q: 0.23377, 0.16171, 0.03869
<N> second/first harmonic: 0.30892, 0.11794, 0.01431
Z second/first harmonic: 4.138e-02, 1.712e-03, 2.931e-06
at 2 K, N0 = 0.2:
  Z, direct: 0.882633
  sqrt(pi t): 0.822122
  Z, Poisson with m = 0, 1: 0.882906
  <N> - N0, direct: -0.143556
  <N> - N0, first harmonic: -0.156030
  <N> - N0, two harmonics: -0.144657
variance at 2 K, N0 = 0: 0.01880
variance at 2 K, N0 = 1/2: 0.25018
variance at 2 K, mean kT/(2C): 0.10757
C from <N> amplitudes at 2, 4 K, plain: 1.1776 meV
C from amplitudes divided by T: 0.7958 meV
Ti superconducting below, rough: 0.4 K
Ti heat-capacity coeff., rough: 3 mJ/(mol K^2)
Ti molar volume, rough: 11 cm^3/mol
island volume: 200000 nm^3
mean level spacing, both spins: 7.2e-05 meV
kT at 4 K: 0.3447 meV
level spacing raises q at 4 K by: 1.9e-02 %
junction resistance, each: 500 kohm
dimensionless conductance g: 0.1033
tunnelling lowers Z fundamental, 4 K: 3.56 %
offset-charge spread sigma: 0.01 e
offset noise lowers fundamental by: 0.20 %
outer electrons on island, rough: 4e+07
pi kT/C at 4 K, to compare: 1.352
log10 of q at 300 K: -138
```
